# Gallium nitride consumed, and gallium left, by a titanium nitride film: a program that tests the result

```python
"""
Result under test: a TiN film of thickness d_tin that takes all its nitrogen
from GaN consumes the GaN thickness d_gan = d_tin * n_tin / n_gan and leaves
n_tin * d_tin gallium atoms per area.
n_tin, n_gan : formula units per volume (nm^-3);  n_ti : Ti atoms per volume
x            : N/Ti ratio of the film;  eta : captured share of released N
Lengths are in nm. Lattice parameters and the Ga density are rough typical
values. Crystals are built atom by atom to test the density formulas.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.spatial import cKDTree
from scipy.spatial.transform import Rotation

# Inputs
d_tin = 2.0
a_gan, c_gan = 0.319, 0.519
a_tin = 0.424
a_ti, c_ti = 0.295, 0.468
ga_density = 5.9            # g/cm^3, gallium metal
ga_molar_mass = 69.72       # g/mol

# Derived formulas
n_gan = 4 / (np.sqrt(3) * a_gan**2 * c_gan)
n_tin = 4 / a_tin**3
n_ti = 4 / (np.sqrt(3) * a_ti**2 * c_ti)
n_ga_metal = ga_density / ga_molar_mass * constants.N_A * 1e-21
areal = n_tin * d_tin
d_gan = areal / n_gan
d_ti = areal / n_ti
d_ga_metal = areal / n_ga_metal
bilayers = d_gan / (c_gan / 2)
ga_per_bilayer = 2 / (np.sqrt(3) * a_gan**2)


# Explicit crystals
def hexagonal_cell(a, c):
    return np.array([[a, 0, 0], [-a / 2, np.sqrt(3) * a / 2, 0], [0, 0, c]])


def build(cell, basis, turn, reach=12.0):
    """All atoms of one species within at least 'reach' of the origin."""
    limits = np.ceil(reach * np.linalg.norm(np.linalg.inv(cell), axis=0)) + 1
    axes = [np.arange(-m, m + 1) for m in limits]
    cells = np.stack(np.meshgrid(*axes, indexing="ij"), -1).reshape(-1, 3)
    fractional = (cells[:, None, :] + np.array(basis)[None]).reshape(-1, 3)
    return fractional @ cell @ turn.T


def neighbours(centres, others, cutoff):
    inner = centres[np.linalg.norm(centres, axis=1) < 2.0]
    found = cKDTree(others).query_ball_point(inner, cutoff)
    return {len(item) for item in found}


radius = 10.0
area = np.pi * radius**2


def depths(atoms):
    """Sorted depths of the atoms below the surface z = 0 in a cylinder."""
    inside = (atoms[:, 0]**2 + atoms[:, 1]**2 < radius**2)
    inside &= (atoms[:, 2] > 0) & (atoms[:, 2] < 5.0)
    return np.sort(atoms[inside, 2])


# An oblique cut avoids jumps by whole atomic layers in the counts.
turn = Rotation.from_euler("xyz", [0.37, 0.53, 0.71]).as_matrix()
hex_gan = hexagonal_cell(a_gan, c_gan)
ga_sites = [[1/3, 2/3, 0], [2/3, 1/3, 0.5]]
n_sites = [[1/3, 2/3, 0.375], [2/3, 1/3, 0.875]]
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
ga_atoms = build(hex_gan, ga_sites, turn)
n_atoms = build(hex_gan, n_sites, turn)
film_ti = build(a_tin * np.eye(3), fcc, turn)
film_n = build(a_tin * np.eye(3), fcc + [.5, 0, 0], turn)
metal_ti = build(hexagonal_cell(a_ti, c_ti),
                 [[1/3, 2/3, .25], [2/3, 1/3, .75]], turn)

# Correct structures: 4-fold GaN, 6-fold TiN, 12-fold Ti (plus the atom itself)
assert neighbours(ga_atoms, n_atoms, 0.23) == {4}
assert neighbours(film_ti, film_n, 0.25) == {6}
assert neighbours(metal_ti, metal_ti, 0.35) == {13}

ga_z, n_z = depths(ga_atoms), depths(n_atoms)
film_n_z, film_ti_z = depths(film_n), depths(film_ti)
metal_z = depths(metal_ti)

# Atom counts in finite slabs; 1 % allows for atoms cut at the slab boundary.
count_n_film = np.sum(film_n_z < d_tin)
count_ti_film = np.sum(film_ti_z < d_tin)
counted_d_gan = n_z[count_n_film - 1]
counted_ga = np.sum(ga_z < counted_d_gan) / area
counted_d_ti = metal_z[count_ti_film - 1]
assert abs(counted_d_gan / d_gan - 1) < 0.01
assert abs(counted_ga / areal - 1) < 0.01
assert abs(counted_d_ti / d_ti - 1) < 0.01

# Bilayer height and occupation from an upright crystal
upright = build(hex_gan, ga_sites, np.eye(3))
core = upright[np.hypot(upright[:, 0], upright[:, 1]) < radius]
levels, occupation = np.unique(np.round(core[:, 2], 6), return_counts=True)
assert np.allclose(np.diff(levels), c_gan / 2, atol=1e-5)
assert np.all(np.abs(occupation / area / ga_per_bilayer - 1) < 0.02)
assert abs(bilayers * occupation.mean() / area / areal - 1) < 0.02

# Substoichiometric film and nitrogen escape: random release and capture
x, eta = 0.9, 0.8
d_general = x * areal / (eta * n_gan)
rng = np.random.default_rng(5)
needed = np.sum(rng.random(count_n_film) < x)
captured = np.cumsum(rng.random(len(n_z)) < eta)
random_depth = n_z[np.searchsorted(captured, needed)]
random_ga = np.sum(ga_z < random_depth) / area
# 2 % covers the boundary atoms and the random scatter.
assert abs(random_depth / d_general - 1) < 0.02
assert abs(random_ga / (x * areal / eta) - 1) < 0.02

# Partial depletion with an exponential profile
f0 = 0.5
decay = d_gan / f0
missing = quad(lambda z: f0 * np.exp(-z / decay), 0, np.inf)[0]
assert abs(missing / d_gan - 1) < 1e-7
depth_90 = brentq(lambda z: quad(lambda s: f0 * np.exp(-s / decay), 0, z)[0]
                  - 0.9 * d_gan, 0, 20 * decay)
assert depth_90 > d_gan

# Nitrogen dissolved in titanium that is left over
t_rest, y = 10.0, 0.10
dissolved = n_ti * t_rest * y / (1 - y)
root = brentq(lambda s: s / (s + n_ti * t_rest) - y, 0, 1000)
assert abs(root / dissolved - 1) < 1e-8
extra_gan = dissolved / n_gan

# Fully strained film as an upper bound, isotropic elasticity
poisson = 0.25
misfit = a_gan / (a_tin / np.sqrt(2)) - 1
normal_strain = -2 * poisson / (1 - poisson) * misfit
lame = 2 * poisson / (1 - 2 * poisson)      # in units of the shear modulus


def elastic_energy(e_z):
    return lame / 2 * (2 * misfit + e_z)**2 + 2 * misfit**2 + e_z**2


best = minimize_scalar(elastic_energy, bracket=(-0.2, 0.1)).x
assert abs(best - normal_strain) < 1e-5
strain_factor = 1 / ((1 + misfit)**2 * (1 + normal_strain))

# Sensitivity to the TiN lattice parameter
shifted = 4 / (a_tin + 0.001)**3 * d_tin / n_gan

before, after = d_ti + d_gan, d_tin + d_ga_metal

print(f"Input TiN thickness: {d_tin:.2f} nm")
print(f"Input GaN lattice parameters a, c: {a_gan:.3f}, {c_gan:.3f} nm")
print(f"Input TiN lattice parameter: {a_tin:.3f} nm")
print(f"Input Ti lattice parameters a, c: {a_ti:.3f}, {c_ti:.3f} nm")
print(f"Input Ga metal density: {ga_density:.1f} g/cm^3")
print(f"Input Ga molar mass: {ga_molar_mass:.2f} g/mol")
print(f"GaN formula units per volume: {n_gan:.2f} nm^-3")
print(f"TiN formula units per volume: {n_tin:.2f} nm^-3")
print(f"Ti metal atoms per volume: {n_ti:.2f} nm^-3")
print(f"Ga metal atoms per volume: {n_ga_metal:.2f} nm^-3")
print(f"Density ratio TiN/GaN: {n_tin / n_gan:.3f}")
print(f"RESULT GaN thickness stripped of N: {d_gan:.2f} nm")
print(f"RESULT Ga left per area: {areal:.1f} nm^-2")
print(f"RESULT Ga left per area, converted: {areal * 1e14:.3e} cm^-2")
print(f"Atom count, GaN thickness: {counted_d_gan:.2f} nm")
print(f"Atom count, Ga left: {counted_ga:.1f} nm^-2")
print(f"GaN bilayer height: {c_gan / 2:.4f} nm")
print(f"Ga per bilayer: {ga_per_bilayer:.2f} nm^-2")
print(f"Equivalent GaN bilayers: {bilayers:.2f}")
print(f"Ti thickness consumed: {d_ti:.2f} nm")
print(f"Ga left, as a metal layer: {d_ga_metal:.2f} nm")
print(f"Ti + GaN thickness before: {before:.2f} nm")
print(f"TiN + Ga thickness after: {after:.2f} nm")
print(f"Net thickness change: {after - before:.2f} nm")
print(f"Ti needed at one Ga per three Ti: {3 * areal / n_ti:.2f} nm")
print(f"Partial depletion, surface fraction f0: {f0:.2f}")
print(f"Partial depletion, decay length: {decay:.2f} nm")
print(f"Depth supplying 90 % of the N: {depth_90:.2f} nm")
print(f"Film N/Ti ratio x, captured share eta: {x:.2f}, {eta:.2f}")
print(f"GaN thickness with both x and eta: {d_general:.2f} nm")
print(f"Ga left with both x and eta: {x * areal / eta:.1f} nm^-2")
print(f"Random release run, GaN thickness: {random_depth:.2f} nm")
print(f"GaN thickness with x alone: {x * d_gan:.2f} nm")
print(f"GaN thickness with eta alone: {d_gan / eta:.2f} nm")
print(f"Remaining Ti thickness: {t_rest:.1f} nm")
print(f"Atomic fraction of N dissolved in it: {y:.2f}")
print(f"Dissolved N per area: {dissolved:.1f} nm^-2")
print(f"Extra GaN thickness for dissolved N: {extra_gan:.2f} nm")
print(f"Total GaN thickness with dissolved N: {d_gan + extra_gan:.2f} nm")
print(f"Total Ga left with dissolved N: {areal + dissolved:.1f} nm^-2")
print(f"Dissolved N relative to N in TiN: {100*dissolved/areal:.0f} %")
print(f"Input Poisson ratio of TiN, rough: {poisson:.2f}")
print(f"In-plane misfit strain: {100 * misfit:.1f} %")
print(f"Normal strain if fully strained: {100 * normal_strain:.1f} %")
print(f"Change of both results by strain: {100*(strain_factor-1):.1f} %")
print(f"Change for TiN lattice +0.001 nm: {100*(shifted/d_gan-1):.1f} %")
print("finished without a failed check")
```

Output:

```
Input TiN thickness: 2.00 nm
Input GaN lattice parameters a, c: 0.319, 0.519 nm
Input TiN lattice parameter: 0.424 nm
Input Ti lattice parameters a, c: 0.295, 0.468 nm
Input Ga metal density: 5.9 g/cm^3
Input Ga molar mass: 69.72 g/mol
GaN formula units per volume: 43.73 nm^-3
TiN formula units per volume: 52.48 nm^-3
Ti metal atoms per volume: 56.70 nm^-3
Ga metal atoms per volume: 50.96 nm^-3
Density ratio TiN/GaN: 1.200
RESULT GaN thickness stripped of N: 2.40 nm
RESULT Ga left per area: 105.0 nm^-2
RESULT Ga left per area, converted: 1.050e+16 cm^-2
Atom count, GaN thickness: 2.40 nm
Atom count, Ga left: 105.0 nm^-2
GaN bilayer height: 0.2595 nm
Ga per bilayer: 11.35 nm^-2
Equivalent GaN bilayers: 9.25
Ti thickness consumed: 1.85 nm
Ga left, as a metal layer: 2.06 nm
Ti + GaN thickness before: 4.25 nm
TiN + Ga thickness after: 4.06 nm
Net thickness change: -0.19 nm
Ti needed at one Ga per three Ti: 5.55 nm
Partial depletion, surface fraction f0: 0.50
Partial depletion, decay length: 4.80 nm
Depth supplying 90 % of the N: 11.05 nm
Film N/Ti ratio x, captured share eta: 0.90, 0.80
GaN thickness with both x and eta: 2.70 nm
Ga left with both x and eta: 118.1 nm^-2
Random release run, GaN thickness: 2.71 nm
GaN thickness with x alone: 2.16 nm
GaN thickness with eta alone: 3.00 nm
Remaining Ti thickness: 10.0 nm
Atomic fraction of N dissolved in it: 0.10
Dissolved N per area: 63.0 nm^-2
Extra GaN thickness for dissolved N: 1.44 nm
Total GaN thickness with dissolved N: 3.84 nm
Total Ga left with dissolved N: 168.0 nm^-2
Dissolved N relative to N in TiN: 60 %
Input Poisson ratio of TiN, rough: 0.25
In-plane misfit strain: 6.4 %
Normal strain if fully strained: -4.3 %
Change of both results by strain: -7.7 %
Change for TiN lattice +0.001 nm: -0.7 %
finished without a failed check
```
